# Unheated resistance from the first and third harmonic voltages: a program that tests the result

```python
# Result under test: for I = I0 sin(wt) and R = R0 (1 + b I^2),
# the signed sine amplitudes of the voltage obey V1 + 3 V3 = R0 I0.
# R0: resistance at base temperature; b: heating coefficient (1/A^2);
# a = b I0^2: relative resistance rise at the current peak;
# V1, V3, V5: coefficients of sin(wt), sin(3wt), sin(5wt).
# The example is a copper line on oxidized silicon (rough parameters).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded

theta = 2*np.pi*np.arange(4096)/4096
s = np.sin(theta)


def harmonic(v, n, angle=theta, shift=0.0):
    """Signed amplitude of sin(n*(angle+shift)) over one full period."""
    return 2*np.mean(v*np.sin(n*(angle + shift)))


# ---------------- example inputs (SI) ----------------
length, width, thick = 100e-6, 1000e-9, 200e-9
rho, alpha = 2.2e-8, 3.0e-3
R_th = 2500.0
I0, freq, T_base = 10e-3, 37.0, 300.0
t_ox, k_ox, c_ox = 500e-9, 1.4, 1.6e6
c_cu = 3.45e6
k_si, D_si = 148.0, 8.8e-5
R_slow = 10.0
distortion = 1e-5
stage_drift = 0.1
em_D0, em_Ea, em_Z = 1e-5, 0.9, 5.0

area = width*thick
omega = 2*np.pi*freq
R0 = rho*length/area
b = alpha*R_th*R0
a = b*I0**2
P0 = R0*I0**2

# ---------------- main result ----------------
current = I0*s
voltage = R0*(1 + b*current**2)*current
V1, V3 = harmonic(voltage, 1), harmonic(voltage, 3)
R_rec = (V1 + 3*V3)/I0
assert abs(V1/(R0*I0*(1 + 0.75*a)) - 1) < 1e-12
assert abs(V3/(-R0*I0*a/4) - 1) < 1e-9
assert abs(R_rec/R0 - 1) < 1e-12
R_first = V1/I0
R_wrong = (V1 + 3*abs(V3))/I0
assert abs((R_wrong/R0 - 1)/(R_first/R0 - 1) - 2) < 1e-8

# strong heating, and any phase of the current
for strong in (0.3, 2.0):
    for phi in (0.0, 0.4, np.pi/2):
        i = np.sin(theta + phi)
        v = i + strong*i**3
        total = harmonic(v, 1, shift=phi) + 3*harmonic(v, 3, shift=phi)
        assert abs(total - 1) < 1e-12
    # cosine current with cosine references: the sign changes
    c = np.cos(theta)
    v = c + strong*c**3
    C1, C3 = 2*np.mean(v*c), 2*np.mean(v*np.cos(3*theta))
    assert abs(C1 - 3*C3 - 1) < 1e-12
    assert abs(C1 + 3*C3 - 1) > 0.1

# ---------------- slope at the current zero ----------------
step = 1e-5


def waveform(x):
    i = I0*np.sin(x)
    return R0*(1 + b*i**2)*i


slope = (waveform(step) - waveform(-step))/(2*step)
assert abs(slope/(V1 + 3*V3) - 1) < 1e-8
v = s/(1 - 0.3*s**2)
full_sum = sum(n*harmonic(v, n) for n in range(1, 62, 2))
assert abs(full_sum - 1) < 1e-10

# ---------------- feedback of resistance on power ----------------
v = s/(1 - a*s**2)
two_terms = harmonic(v, 1) + 3*harmonic(v, 3)
err_feedback = two_terms - 1
err_with_fifth = two_terms + 5*harmonic(v, 5) - 1
assert abs(err_feedback + 5*a**2/16) < 0.6*a**3
assert abs(err_with_fifth) < 0.2*a**3


# ---------------- thermal lag, one time constant ----------------
def lag_error(rise, x):
    return 0.5*rise*x**2/(1 + x**2)


grid = 2*np.pi*np.arange(512)/512
rise = 0.3
for x in (0.2, 1.0, 5.0):
    start = 2*np.pi*12
    sol = solve_ivp(lambda t, y: (rise*np.sin(t)**2 - y)/(x/2),
                    (0, start + 2*np.pi), [rise/2], method="DOP853",
                    t_eval=start + grid, rtol=1e-10, atol=1e-12)
    v = np.sin(grid)*(1 + sol.y[0])
    total = harmonic(v, 1, grid) + 3*harmonic(v, 3, grid)
    assert abs(total - 1 - lag_error(rise, x)) < 1e-7

tau = c_cu*area*length*R_th + t_ox**2*c_ox/k_ox
err_oxide = lag_error(a, 2*omega*tau)

# ---------------- lag of the silicon half-space ----------------
# periodic point source at the surface, heating frequency 2*omega
r, q, kap = sp.symbols("r q kappa", positive=True)
wave = (1 + sp.I)*q
temp = sp.exp(-wave*r)/(2*sp.pi*kap*r)
balance = sp.diff(r*temp, r, 2)/r - 2*sp.I*q**2*temp
assert sp.simplify(sp.expand(balance)) == 0
flux = sp.simplify(-2*sp.pi*r**2*kap*sp.diff(temp, r))
assert sp.simplify(flux.subs(r, 0)) == 1
q_si = np.sqrt(omega/D_si)
Z_lag = q_si/(2*np.pi*k_si)


def lag_kernel(d):
    missing = (1 - np.exp(-q_si*d)*np.cos(q_si*d))/(2*np.pi*k_si*d)
    return 2*(length - d)/length**2*missing


Z_line = quad(lag_kernel, 1e-12, length)[0]
assert abs(Z_line/Z_lag - 1) < 0.02
err_silicon = 0.5*alpha*P0*Z_lag

# ---------------- slow heating and source distortion ----------------
err_slow = 0.5*alpha*P0*R_slow
i = s + distortion*np.sin(3*theta)
v = i + a*i**3
err_source = harmonic(v, 1) + 3*harmonic(v, 3) - 1
assert abs(err_source - 3*distortion) < 5*a*distortion
err_drift = alpha*stage_drift

# ---------------- heat loss at the line ends ----------------
lorenz = np.pi**2/3*(const.k/const.e)**2
k_cu = lorenz*T_base/rho
heal = np.sqrt(k_cu*area*R_th*length)
m = length/(2*heal)
end_loss = np.tanh(m)/m
n_in = 1999
h = length/(n_in + 1)
band = np.zeros((3, n_in))
band[0, 1:] = band[2, :-1] = -(heal/h)**2
band[1] = 1 + 2*(heal/h)**2
profile = solve_banded((1, 1), band, np.ones(n_in))
assert abs(1 - np.sum(profile)*h/length - end_loss) < 1e-4

# ---------------- noise of the weighted sum ----------------
rng = np.random.default_rng(1)
short = 2*np.pi*np.arange(64)/64
noise = rng.normal(size=(20000, 64))
n1 = 2*noise @ np.sin(short)/64
n3 = 2*noise @ np.sin(3*short)/64
noise_ratio = np.std(n1 + 3*n3)/np.std(n1)
assert abs(noise_ratio/np.sqrt(10) - 1) < 0.04

# ---------------- electromigration, high estimate ----------------
j_peak = I0/area
dT_peak = R_th*P0
kT = const.k*(T_base + dT_peak)
diffusion = em_D0*np.exp(-em_Ea*const.e/kT)
em_shift = diffusion*em_Z*const.e*rho*j_peak/kT*3600

R_th_1d = t_ox/(k_ox*length*width)
assert R_th_1d > R_th
method_sum = sum(abs(e) for e in (err_feedback, err_oxide, err_silicon,
                                  err_slow, err_source))
assert method_sum < 0.05*(R_first/R0 - 1)

ppm = 1e6
print(f"line length                    {length*1e6:.0f} um")
print(f"line width                     {width*1e9:.0f} nm")
print(f"line thickness                 {thick*1e9:.0f} nm")
print(f"resistivity                    {rho*1e8:.1f} uOhm cm")
print(f"temperature coefficient alpha  {alpha:.4f} 1/K")
print(f"thermal resistance Rth         {R_th:.0f} K/W")
print(f"oxide thickness                {t_ox*1e9:.0f} nm")
print(f"oxide conductivity             {k_ox:.1f} W/(m K)")
print(f"1D oxide estimate of Rth       {R_th_1d:.0f} K/W")
print(f"base temperature               {T_base:.0f} K")
print(f"current amplitude I0           {I0*1e3:.1f} mA")
print(f"frequency                      {freq:.0f} Hz")
print(f"peak current density           {j_peak*1e-10:.2f} MA/cm2")
print(f"unheated resistance R0         {R0:.4f} Ohm")
print(f"heating coefficient b          {b:.2f} 1/A^2")
print(f"peak power P0                  {P0*1e3:.3f} mW")
print(f"peak temperature rise          {dT_peak:.3f} K")
print(f"a = b I0^2                     {a:.6f}")
print(f"R0 I0                          {R0*I0*1e3:.4f} mV")
print(f"V1                             {V1*1e3:.4f} mV")
print(f"V3 (signed)                    {V3*1e3:.4f} mV")
print(f"V1 + 3 V3                      {(V1+3*V3)*1e3:.4f} mV")
print(f"V1/I0                          {R_first:.4f} Ohm")
print(f"(V1 + 3 V3)/I0                 {R_rec:.4f} Ohm")
print(f"(V1 + 3 |V3|)/I0, wrong sign   {R_wrong:.4f} Ohm")
print(f"error of V1/I0                 {(R_first/R0-1)*ppm:.1f} ppm")
print(f"error: feedback                {err_feedback*ppm:.2f} ppm")
print(f"same with 5 V5 added           {err_with_fifth*ppm:.3f} ppm")
print(f"line/oxide tau, high estimate  {tau*1e6:.3f} us")
print(f"error: line/oxide lag, at most {err_oxide*ppm:.1e} ppm")
print(f"silicon conductivity           {k_si:.0f} W/(m K)")
print(f"silicon diffusivity            {D_si*1e4:.2f} cm2/s")
print(f"silicon lag Z(0)-Re Z(2w)      {Z_lag:.3f} K/W")
print(f"same, averaged over the line   {Z_line:.3f} K/W")
print(f"error: silicon half-space lag  {err_silicon*ppm:.2f} ppm")
print(f"slow wafer/chuck resistance    {R_slow:.0f} K/W")
print(f"error: slow heating            {err_slow*ppm:.2f} ppm")
print(f"source third harmonic h        {distortion*ppm:.0f} ppm")
print(f"error: source distortion       {err_source*ppm:.2f} ppm")
print(f"sum of error magnitudes        {method_sum*ppm:.1f} ppm")
print(f"stage drift                    {stage_drift:.1f} K")
print(f"change of R0 by stage drift    {err_drift*ppm:.0f} ppm")
print(f"copper conductivity (W-Franz)  {k_cu:.0f} W/(m K)")
print(f"thermal healing length         {heal*1e6:.2f} um")
print(f"reduction of b by cold ends    {end_loss*100:.1f} %")
print(f"noise factor, simulated        {noise_ratio:.3f}")
print(f"noise factor, sqrt(10)         {np.sqrt(10):.3f}")
print(f"electromigration prefactor     {em_D0*1e4:.2f} cm2/s")
print(f"electromigration barrier       {em_Ea:.1f} eV")
print(f"electromigration charge number {em_Z:.0f}")
print(f"atom drift in 1 h, dc at peak  {em_shift*1e9:.1e} nm")
print("all good")
```

It prints:

```
line length                    100 um
line width                     1000 nm
line thickness                 200 nm
resistivity                    2.2 uOhm cm
temperature coefficient alpha  0.0030 1/K
thermal resistance Rth         2500 K/W
oxide thickness                500 nm
oxide conductivity             1.4 W/(m K)
1D oxide estimate of Rth       3571 K/W
base temperature               300 K
current amplitude I0           10.0 mA
frequency                      37 Hz
peak current density           5.00 MA/cm2
unheated resistance R0         11.0000 Ohm
heating coefficient b          82.50 1/A^2
peak power P0                  1.100 mW
peak temperature rise          2.750 K
a = b I0^2                     0.008250
R0 I0                          110.0000 mV
V1                             110.6806 mV
V3 (signed)                    -0.2269 mV
V1 + 3 V3                      110.0000 mV
V1/I0                          11.0681 Ohm
(V1 + 3 V3)/I0                 11.0000 Ohm
(V1 + 3 |V3|)/I0, wrong sign   11.1361 Ohm
error of V1/I0                 6187.5 ppm
error: feedback                -21.52 ppm
same with 5 V5 added           0.062 ppm
line/oxide tau, high estimate  0.458 us
error: line/oxide lag, at most 1.9e-04 ppm
silicon conductivity           148 W/(m K)
silicon diffusivity            0.88 cm2/s
silicon lag Z(0)-Re Z(2w)      1.748 K/W
same, averaged over the line   1.745 K/W
error: silicon half-space lag  2.88 ppm
slow wafer/chuck resistance    10 K/W
error: slow heating            16.50 ppm
source third harmonic h        10 ppm
error: source distortion       30.31 ppm
sum of error magnitudes        71.2 ppm
stage drift                    0.1 K
change of R0 by stage drift    300 ppm
copper conductivity (W-Franz)  333 W/(m K)
thermal healing length         4.08 um
reduction of b by cold ends    8.2 %
noise factor, simulated        3.167
noise factor, sqrt(10)         3.162
electromigration prefactor     0.10 cm2/s
electromigration barrier       0.9 eV
electromigration charge number 5
atom drift in 1 h, dc at peak  7.9e-03 nm
all good
```
